# Linear Sheet Doping for a Uniform Lateral Field in Semiconductor-on-Insulator: verification in Python

```python
# Result under test: a fully depleted n-type layer on oxide above a grounded
# plane has a uniform lateral field V/L when its donor sheet density is
#     S(x) = V x / (4 pi L d),   d = b/k_o + (t-c)/k_y   (atomic units).
# V: drain bias, L: drift length, x: distance from source, t: layer thickness,
# b: buried-oxide thickness, c: mean donor depth, k_o: oxide permittivity,
# k_x, k_y: lateral and vertical relative permittivities of the layer.
# The check solves the two-dimensional Poisson equation in volts and microns,
# with contacts at both ends and the field in the oxide included.
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

BIAS, LENGTH = 600.0, 12.0             # V, micron
T_LAYER, T_OX = 0.5, 2.0               # micron
K_X, K_Y, K_OX = 9.7, 10.0, 3.9        # rough 4H-SiC and oxide values
FIELD = BIAS / LENGTH                  # V/micron
LONG = 30.0                            # long device used to isolate interior
LONG_BIAS = FIELD * LONG
E_EPS = sc.e / sc.epsilon_0 * 1e6      # V micron
BOHR = sc.physical_constants["Bohr radius"][0] * 1e6
HARTREE = sc.physical_constants["Hartree energy in eV"][0]


def effective_distance(mean_depth=T_LAYER / 2):
    return T_OX / K_OX + (T_LAYER - mean_depth) / K_Y


def dose_atomic(potential, mean_depth=T_LAYER / 2):
    d_bohr = effective_distance(mean_depth) / BOHR
    return potential / HARTREE / (4 * np.pi * d_bohr)


def graded_dose(x, mean_depth=T_LAYER / 2):
    return dose_atomic(FIELD * x, mean_depth) / BOHR**2   # per micron^2


def two_sided(length, cells, strength):
    u = np.linspace(-1, 1, cells + 1)
    return length / 2 * (1 + np.tanh(strength * u) / np.tanh(strength))


def one_sided(length, cells, strength):
    u = np.linspace(0, 1, cells + 1)[1:]
    return length * np.sinh(strength * u) / np.sinh(strength)


def node_weights(cell_values):
    return 0.5 * (np.r_[cell_values, 0] + np.r_[0, cell_values])


def difference_operator(conductance):
    n = len(conductance)
    b = diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
    return b.T @ diags(conductance) @ b


def solve(length, bias, dose, k_x=K_X, shape=None, interface=0.0,
          k_top=0.0, top_dose=None, cells=160):
    """Potential in the layer; densities are per square micron."""
    inner = two_sided(length, cells, 2.5)
    outer = one_sided(100.0, 36, 8.0)
    x = np.r_[-outer[::-1], inner, length + outer]
    n_top = 36 if k_top else 0
    n_layer, n_ox = 24, 40
    above = -one_sided(100.0, 36, 8.0)[::-1] if k_top else np.array([])
    y = np.r_[above, two_sided(T_LAYER, n_layer, 2.0),
              T_LAYER + one_sided(T_OX, n_ox, 4.0)]
    hx, hy = np.diff(x), np.diff(y)
    wx = node_weights(hx)
    ky = np.r_[np.full(n_top, k_top), np.full(n_layer, K_Y),
               np.full(n_ox, K_OX)]
    kx = ky.copy()
    kx[n_top:n_top + n_layer] = k_x
    matrix = (kron(difference_operator(1 / hx), diags(node_weights(kx * hy)))
              + kron(diags(wx), difference_operator(ky / hy))).tocsr()
    inside = np.zeros(len(hy))
    inside[n_top:n_top + n_layer] = 1
    weight = node_weights(inside * hy)
    if shape is not None:
        weight = weight * shape(y)
    weight /= weight.sum()
    drift = (x > 1e-9) & (x < length - 1e-9)
    sheet = np.zeros(len(x))
    sheet[drift] = dose(x[drift])
    charge = np.outer(wx * sheet, weight)
    charge[:, n_top + n_layer] += wx * interface * drift
    if top_dose is not None:
        charge[drift, n_top] += wx[drift] * top_dose(x[drift])
    phi = np.zeros((len(x), len(y)))
    fixed = np.zeros(phi.shape, dtype=bool)
    layer = slice(n_top, n_top + n_layer + 1)
    fixed[~drift, layer] = True
    phi[x >= length - 1e-9, layer] = bias
    fixed[:, -1] = True
    free = np.flatnonzero(~fixed.ravel())
    rhs = E_EPS * charge.ravel() - matrix @ phi.ravel()
    flat = phi.ravel()
    flat[free] = spsolve(matrix[free][:, free].tocsc(), rhs[free],
                         permc_spec="MMD_AT_PLUS_A")
    phi = flat.reshape(phi.shape)
    selected = slice(len(outer), len(outer) + len(inner))
    return inner, y[layer], phi[selected, layer]


def lateral_field(solution, row=0):
    x, _, phi = solution
    return (x[1:] + x[:-1]) / 2, np.diff(phi[:, row]) / np.diff(x)


def middle_potential(solution, row=0):
    return np.interp(LONG / 2, solution[0], solution[2][:, row])


# Interior of a long device: potential, field and depth dependence.
long_run = solve(LONG, LONG_BIAS, graded_dose, cells=240)
mid_long = middle_potential(long_run)
xm, top_long = lateral_field(long_run)
_, bottom_long = lateral_field(long_run, -1)
mid_field = np.interp(LONG / 2, xm, top_long)
depth_ratio_numeric = np.interp(LONG / 2, xm, bottom_long) / mid_field
depth_ratio = (T_OX / K_OX) / effective_distance()
assert abs(mid_long / (LONG_BIAS / 2) - 1) < 1e-3
assert abs(mid_field / FIELD - 1) < 2e-3
assert abs(depth_ratio_numeric - depth_ratio) < 2e-3

# Slowest end-layer decay.
stretch = np.sqrt(K_X / K_Y)


def end_condition(q):
    return (np.sqrt(K_X * K_Y) * np.tan(q * stretch * T_LAYER)
            * np.sin(q * T_OX) - K_OX * np.cos(q * T_OX))


decay = brentq(end_condition, 1e-6, np.pi / (2 * T_OX))
window = (xm > LONG - 8) & (xm < LONG - 5)
decay_numeric = np.polyfit(xm[window],
                           np.log(np.abs(top_long[window] - FIELD)), 1)[0]
assert abs(decay_numeric / decay - 1) < 0.02


# A top-heavy donor profile and doubled lateral permittivity.
def skewed_shape(y):
    return np.exp(-3 * y / T_LAYER)


norm = quad(skewed_shape, 0, T_LAYER)[0]
skew_depth = quad(lambda y: y * skewed_shape(y), 0, T_LAYER)[0] / norm
skew_run = solve(LONG, LONG_BIAS, lambda x: graded_dose(x, skew_depth),
                 k_x=2 * K_X, shape=skewed_shape, cells=240)
assert abs(middle_potential(skew_run) / (LONG_BIAS / 2) - 1) < 2e-3

# Fixed interface charge shifts potential but not interior field.
INTERFACE = 1e11 * 1e-8                 # per micron^2
charged_run = solve(LONG, LONG_BIAS, graded_dose, interface=INTERFACE,
                    cells=240)
shift_numeric = middle_potential(charged_run) - mid_long
shift = E_EPS * INTERFACE * T_OX / K_OX
charged_field = np.interp(LONG / 2, *lateral_field(charged_run))
assert abs(shift_numeric / shift - 1) < 0.01
assert abs(charged_field / mid_field - 1) < 2e-3


# Half-plane potential gives the flux into a thick top insulator.
def upward_field(x, length):
    return FIELD / np.pi * np.log(x / (length - x))


for x0 in (0.2 * LENGTH, 0.7 * LENGTH):
    height = 0.01
    ramp = quad(lambda s: FIELD * s * height / ((x0 - s)**2 + height**2),
                0, LENGTH, points=[x0 - height, x0, x0 + height],
                epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    tail = BIAS * np.arctan2(height, LENGTH - x0)
    numeric = (FIELD * x0 - (ramp + tail) / np.pi) / height
    assert abs(numeric / upward_field(x0, LENGTH) - 1) < 1e-3


def top_compensation(x, length):
    return K_OX * upward_field(x, length) / E_EPS


long_top = solve(LONG, LONG_BIAS, graded_dose, k_top=K_OX, cells=240)
long_comp = solve(LONG, LONG_BIAS, graded_dose, k_top=K_OX,
                  top_dose=lambda x: top_compensation(x, LONG), cells=240)
central = (xm > 0.3 * LONG) & (xm < 0.7 * LONG)
error_top = np.max(np.abs(lateral_field(long_top)[1][central] / FIELD - 1))
error_comp = np.max(np.abs(lateral_field(long_comp)[1][central] / FIELD - 1))
assert error_top > 0.03
assert error_comp < 0.015 and error_comp < 0.25 * error_top

# Worked device and a control with the same total donor charge.
device = solve(LENGTH, BIAS, graded_dose)
uniform = solve(LENGTH, BIAS,
                lambda x: np.full_like(x, graded_dose(LENGTH / 2)))
top_device = solve(LENGTH, BIAS, graded_dose, k_top=K_OX)
comp_device = solve(LENGTH, BIAS, graded_dose, k_top=K_OX,
                    top_dose=lambda x: top_compensation(x, LENGTH))
for run in (device, uniform, top_device):
    assert run[2].min() > -1e-6 and run[2].max() < BIAS + 1e-6
xd, device_field = lateral_field(device)
_, uniform_field = lateral_field(uniform)
assert abs(np.interp(LENGTH / 2, xd, device_field) / FIELD - 1) < 0.03
assert uniform_field.max() > 1.5 * device_field.max()


def central_range(run):
    xf, f = lateral_field(run)
    f = f[(xf > 0.2 * LENGTH) & (xf < 0.8 * LENGTH)] / 100
    return f.min(), f.max()


# Rough equal-carrier ionization law: alpha = a exp(-critical/field).
ION_A, ION_B = 3e6, 1.7e7               # per cm, V/cm


def ionization_integral(run):
    x, y, phi = run
    ex = np.diff(phi, axis=0) / np.diff(x)[:, None]
    ey = np.diff(phi, axis=1) / np.diff(y)[None, :]
    ex = (ex[:, 1:] + ex[:, :-1]) / 2
    ey = (ey[1:] + ey[:-1]) / 2
    magnitude = np.hypot(ex, ey) * 1e4
    alpha = ION_A * np.exp(-ION_B / np.maximum(magnitude, 1.0))
    return np.max(np.sum(alpha * np.diff(x)[:, None] * 1e-4, axis=0))


# Fowler-Nordheim injection from a silicon substrate at the drain end.
BARRIER, MASS = 3.1, 0.42               # rough eV and electron masses
oxide_field = BIAS * depth_ratio / T_OX
field_si = oxide_field * 1e6
barrier_j = BARRIER * sc.e
fn_exponent = (4 * np.sqrt(2 * MASS * sc.m_e) * barrier_j**1.5
               / (3 * sc.hbar * sc.e * field_si))
fn_current = (sc.e**3 * field_si**2 / (8 * np.pi * sc.h * barrier_j * MASS)
              * np.exp(-fn_exponent) / 1e4)
drain_dose = graded_dose(LENGTH)
layer_field = E_EPS * drain_dose / K_Y
GAP, TEMPERATURE = 3.3, 450.0           # rough eV, K
thermal_edge = sc.k * TEMPERATURE / sc.e / FIELD * 1000
zero_dose = brentq(lambda x: graded_dose(x) + top_compensation(x, LENGTH),
                   1e-6, LENGTH / 2)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Drain bias", BIAS, "V")
show("Drift length", LENGTH, "um")
show("Layer thickness", T_LAYER, "um")
show("Buried oxide thickness", T_OX, "um")
show("Layer lateral relative permittivity (rough)", K_X, "")
show("Layer vertical relative permittivity (rough)", K_Y, "")
show("Oxide relative permittivity", K_OX, "")
show("Target lateral field", FIELD / 100, "MV/cm")
show("Effective distance d", effective_distance(), "um")
show("Dose at drain", drain_dose * 1e8, "cm^-2")
show("Dose at drain, atomic units", dose_atomic(BIAS), "bohr^-2")
show("Dose slope", drain_dose * 1e8 / LENGTH, "cm^-2/um")
show("Donor concentration at drain", drain_dose / T_LAYER * 1e12, "cm^-3")
show("Bottom/top lateral field, formula", depth_ratio, "")
show("Bottom/top lateral field, solver", depth_ratio_numeric, "")
show("Vertical layer field at drain, ideal", layer_field / 100, "MV/cm")
show("Buried oxide field at drain, ideal", oxide_field / 100, "MV/cm")
show("End-layer length, formula", 1 / decay, "um")
show("End-layer length, solver", 1 / decay_numeric, "um")
show("Long test device length", LONG, "um")
show("Long device midpoint potential, formula", LONG_BIAS / 2, "V", 6)
show("Long device midpoint potential, solver", mid_long, "V", 6)
show("Peak top field, graded doping", device_field.max() / 100, "MV/cm")
show("Peak top field, uniform doping", uniform_field.max() / 100, "MV/cm")
for name, run in (("no top flux", device), ("thick top oxide", top_device),
                  ("compensated top oxide", comp_device)):
    low, high = central_range(run)
    print(f"Top field over 0.2L-0.8L, {name}: {low:.4f} to {high:.4f} MV/cm")
for fraction in (0.25, 0.75):
    position = fraction * LENGTH
    show(f"Ideal dose at {fraction}L", graded_dose(position) * 1e8, "cm^-2")
    show(f"Top-oxide correction at {fraction}L",
         top_compensation(position, LENGTH) * 1e8, "cm^-2")
show("Compensated dose changes sign at x", zero_dose, "um")
show("Long device central field error, top oxide", 100 * error_top, "%")
show("Long device central error, compensated", 100 * error_comp, "%")
show("Interface charge considered", INTERFACE * 1e8, "e/cm^2")
show("Interface-charge potential shift, formula", shift, "V")
show("Interface-charge potential shift, solver", shift_numeric, "V")
show("Band gap used as built-in bound (rough)", GAP, "eV")
show("Built-in potential bound / bias", 100 * GAP / BIAS, "%")
show("Temperature of use", TEMPERATURE, "K")
show("Thermal length kT/(eE)", thermal_edge, "nm")
show("Ionization prefactor (rough)", ION_A, "cm^-1")
show("Ionization field scale (rough)", ION_B / 1e6, "MV/cm")
show("Largest row ionization integral, no top flux (this mesh, not converged)",
     ionization_integral(device), "", 2)
show("Largest row ionization integral, top oxide (this mesh, not converged)",
     ionization_integral(top_device), "", 2)
show("Substrate-oxide barrier (rough)", BARRIER, "eV")
show("Oxide tunnelling mass (rough)", MASS, "electron masses")
show("Tunnelling exponent", fn_exponent, "")
show("Tunnelling current density", fn_current, "A/cm^2", 2)
print("OK")
```

Printed output:

```
Drain bias: 600 V
Drift length: 12 um
Layer thickness: 0.5 um
Buried oxide thickness: 2 um
Layer lateral relative permittivity (rough): 9.7
Layer vertical relative permittivity (rough): 10
Oxide relative permittivity: 3.9
Target lateral field: 0.5 MV/cm
Effective distance d: 0.5378 um
Dose at drain: 6.165e+12 cm^-2
Dose at drain, atomic units: 0.0001726 bohr^-2
Dose slope: 5.138e+11 cm^-2/um
Donor concentration at drain: 1.233e+17 cm^-3
Bottom/top lateral field, formula: 0.9535
Bottom/top lateral field, solver: 0.9535
Vertical layer field at drain, ideal: 1.116 MV/cm
Buried oxide field at drain, ideal: 2.861 MV/cm
End-layer length, formula: 1.993 um
End-layer length, solver: 1.994 um
Long test device length: 30 um
Long device midpoint potential, formula: 750 V
Long device midpoint potential, solver: 750.018 V
Peak top field, graded doping: 0.5413 MV/cm
Peak top field, uniform doping: 1.769 MV/cm
Top field over 0.2L-0.8L, no top flux: 0.4950 to 0.5134 MV/cm
Top field over 0.2L-0.8L, thick top oxide: 0.4392 to 0.4802 MV/cm
Top field over 0.2L-0.8L, compensated top oxide: 0.4970 to 0.5087 MV/cm
Ideal dose at 0.25L: 1.541e+12 cm^-2
Top-oxide correction at 0.25L: -3.768e+11 cm^-2
Ideal dose at 0.75L: 4.624e+12 cm^-2
Top-oxide correction at 0.75L: 3.768e+11 cm^-2
Compensated dose changes sign at x: 1.369 um
Long device central field error, top oxide: 7.981 %
Long device central error, compensated: 0.334 %
Interface charge considered: 1e+11 e/cm^2
Interface-charge potential shift, formula: 9.28 V
Interface-charge potential shift, solver: 9.27 V
Band gap used as built-in bound (rough): 3.3 eV
Built-in potential bound / bias: 0.55 %
Temperature of use: 450 K
Thermal length kT/(eE): 0.7756 nm
Ionization prefactor (rough): 3e+06 cm^-1
Ionization field scale (rough): 17 MV/cm
Largest row ionization integral, no top flux (this mesh, not converged): 0.031
Largest row ionization integral, top oxide (this mesh, not converged): 0.056
Substrate-oxide barrier (rough): 3.1 eV
Oxide tunnelling mass (rough): 0.42 electron masses
Tunnelling exponent: 84.47
Tunnelling current density: 2e-30 A/cm^2
OK
```
